# Three-beam imaging under Gaussian focus vibration: which harmonics survive?: test program

```python
# Result under test: the image of a grating formed by orders 0, +1, -1 with
# on-axis coherent TE light, averaged over Gaussian wafer height z, is
#   a0^2 + 2 a1^2 + 4 a0 a1 cos(D z0) exp(-D^2 s^2/2) cos(q x) + 2 a1^2 cos(2 q x)
# a0, a1: image-side order amplitudes; q = 2 pi/pitch; z0, s: mean and standard
# deviation of z; D = k (1 - cos theta), k = 2 pi/wavelength,
# sin theta = wavelength/pitch. Lengths are in nm, times in ms.
import numpy as np
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import j0

wavelength, NA, reduction, pitch = 193.0, 0.85, 4.0, 260.0
space = pitch / 2
z_mean, z_dev = 40.0, 30.0
resist_index, resist_depth = 1.7, 100.0
k, q, g = 2*np.pi/wavelength, 2*np.pi/pitch, wavelength/pitch
cos_t = np.sqrt(1 - g**2)
delta = k*(1 - cos_t)


def mask_order(m):
    """Fourier coefficient of the clear space, by quadrature."""
    return quad(lambda x: np.cos(m*q*x), -space/2, space/2)[0]/pitch


def radiometric(m):
    """Amplitude factor that conserves the power of each order."""
    return np.sqrt(np.sqrt(1 - (m*g/reduction)**2)/np.sqrt(1 - (m*g)**2))


passed = [m for m in range(-6, 7) if abs(m)*g <= NA]
assert passed == [-1, 0, 1]
amp = {m: mask_order(m)*radiometric(m) for m in passed}
x_grid = np.arange(64)*pitch/64


def gauss_nodes(dev, n=201):
    """Nodes and normalized weights for a centred Gaussian average."""
    if dev == 0:
        return np.array([0.0]), np.array([1.0])
    t = np.linspace(-8, 8, n)
    w = np.exp(-t**2/2)
    return dev*t, w/w.sum()


def mean_image(dev, z0=0.0, x=x_grid, depth=0.0, source=(0.0, 0.0)):
    """Propagate the plane waves, square the field, average over focus."""
    dz, w = gauss_nodes(dev)
    z = (z0 + dz)[:, None]
    field = 0
    for m in passed:
        ux, uy = source[0] + m*g, source[1]
        kz = k*np.sqrt(1 - ux**2 - uy**2)
        kz_resist = k*np.sqrt(resist_index**2 - ux**2 - uy**2)
        field = field + amp[m]*np.exp(1j*(k*ux*x[None, :] + kz*z + kz_resist*depth))
    return w @ np.abs(field)**2


def harmonic(image, m):
    return 2*np.mean(image*np.cos(m*q*x_grid))


# Closed amplitudes, written without the mask quadrature
a0 = 0.5
a1 = np.sqrt(np.sqrt(1 - (g/reduction)**2)/cos_t)/np.pi
A1, A2 = 4*a0*a1, 2*a1**2


def decay(dev):
    return np.exp(-(delta*dev)**2/2)


# Whole image and its harmonics against the closed result
for dev in (0.0, 15.0, 30.0, 60.0, 120.0):
    for z0 in (0.0, z_mean, 170.0):
        image = mean_image(dev, z0)
        formula = (a0**2 + 2*a1**2 + A1*np.cos(delta*z0)*decay(dev)*np.cos(q*x_grid)
                   + A2*np.cos(2*q*x_grid))
        assert np.allclose(image, formula, atol=1e-10)
        assert abs(harmonic(image, 2) - A2) < 1e-10

# Edge intensity and normalized image log-slope at x = pitch/4
h = 0.01


def edge_values(dev, z0):
    low, mid, high = mean_image(dev, z0, x=pitch/4 + np.array([-h, 0, h]))
    return mid, space*abs(high - low)/(2*h*mid)


edge_still, nils_still = edge_values(0.0, z_mean)
edge_vib, nils_vib = edge_values(z_dev, z_mean)
nils_formula = 4*np.pi*a1/a0*np.cos(delta*z_mean)*decay(z_dev)
assert abs(edge_still - a0**2) < 1e-10 and abs(edge_vib - a0**2) < 1e-10
assert abs(nils_vib/nils_formula - 1) < 1e-6

# Deviation at which the two harmonics are equal, at zero mean defocus
cross = brentq(lambda s: harmonic(mean_image(s), 1) - harmonic(mean_image(s), 2), 30, 300)
assert abs(cross - np.sqrt(2*np.log(2*a0/a1))/delta) < 1e-6

# One off-axis source point: the second harmonic now decays
s_off = 0.08
split = k*(np.sqrt(1 - (s_off + g)**2) - np.sqrt(1 - (s_off - g)**2))
off_ratio = (harmonic(mean_image(z_dev, source=(s_off, 0)), 2)
             / harmonic(mean_image(0.0, source=(s_off, 0)), 2))
assert abs(off_ratio - np.exp(-(split*z_dev)**2/2)) < 1e-9 and off_ratio < 0.999

# Small disc source, equal-area rings; all three orders still pass
fill = 0.10
R = fill*NA
assert g + R < NA < 2*g - R
radii = R*np.sqrt((np.arange(8) + 0.5)/8)
angles = 2*np.pi*(np.arange(24) + 0.5)/24
points = [(r*np.cos(a), r*np.sin(a)) for r in radii for a in angles]


def disc_image(dev, z0=0.0):
    return sum(mean_image(dev, z0, source=s) for s in points)/len(points)


disc_still = disc_image(0.0)
disc_vib = disc_image(z_dev)
disc_keep1 = harmonic(disc_vib, 1)/harmonic(disc_still, 1)
disc_keep2 = harmonic(disc_vib, 2)/harmonic(disc_still, 2)
disc_keep2_def = harmonic(disc_image(z_dev, z_mean), 2)/harmonic(disc_still, 2)
disc_keep2_120 = harmonic(disc_image(120.0), 2)/harmonic(disc_still, 2)
disc_loss_est = (k*R*z_dev*g/cos_t)**2/2
# 5 percent: the estimate keeps only the lowest order in the source radius
assert abs((1 - disc_keep2)/disc_loss_est - 1) < 0.05

# Independent lateral vibration
x_dev = 3.0
shifts, weights = gauss_nodes(x_dev)
blurred = sum(w*mean_image(z_dev, z_mean, x=x_grid - d) for d, w in zip(shifts, weights))
unblurred = mean_image(z_dev, z_mean)
lateral = [harmonic(blurred, m)/harmonic(unblurred, m) for m in (1, 2)]
for m in (1, 2):
    assert abs(lateral[m-1] - np.exp(-(m*q*x_dev)**2/2)) < 1e-9

# Sinusoidal focus motion of the same variance
phase = 2*np.pi*np.arange(400)/400
sine_keep = {s: np.mean(np.cos(delta*np.sqrt(2)*s*np.sin(phase))) for s in (30.0, 120.0)}
for s, value in sine_keep.items():
    assert abs(value - j0(np.sqrt(2)*delta*s)) < 1e-10

# Finite exposure: Gaussian motion with exponentially decaying correlation
T_exp, tau = 16.0, 0.5
u2, c2 = (delta*z_dev)**2, np.cos(delta*z_mean)**2


def covariance(t):
    r = u2*np.exp(-t/tau)
    return np.exp(-u2)*(c2*(np.cosh(r) - 1) + (1 - c2)*np.sinh(r))


spread = np.sqrt(2/T_exp*quad(lambda t: (1 - t/T_exp)*covariance(t), 0, T_exp,
                              points=[tau, 5*tau])[0])
rng = np.random.default_rng(7)
dt, runs = 0.05, 20000
steps = int(round(T_exp/dt))
rho = np.exp(-dt/tau)
motion = z_dev*rng.standard_normal(runs)
total = np.zeros(runs)
for _ in range(steps):
    total += np.cos(delta*(z_mean + motion))
    motion = rho*motion + z_dev*np.sqrt(1 - rho**2)*rng.standard_normal(runs)
sampled = total/steps
mean_factor = np.cos(delta*z_mean)*decay(z_dev)
# Sampling errors: about 0.5 percent of the spread, 0.0003 in the mean
assert abs(sampled.std()/spread - 1) < 0.03
assert abs(sampled.mean() - mean_factor) < 0.002

# Resist: fixed depth phase, surface transmission, TM overlaps
deep_keep = (harmonic(mean_image(z_dev, z_mean, depth=resist_depth), 1)
             / harmonic(mean_image(0.0, z_mean, depth=resist_depth), 1))
assert abs(deep_keep - decay(z_dev)) < 1e-9
cos_r = np.sqrt(1 - (g/resist_index)**2)
depth_phase = k*resist_index*(1 - cos_r)*resist_depth
deep_fund = harmonic(mean_image(0.0, z_mean, depth=resist_depth), 1)
assert abs(deep_fund - A1*np.cos(delta*z_mean + depth_phase)) < 1e-9


def te_transmission(c_air, c_resist):
    """Solve continuity of the tangential fields for (r, t)."""
    n_c = resist_index*c_resist
    return np.linalg.solve([[-1, 1], [c_air, n_c]], [1, c_air])[1]


t_ratio = te_transmission(cos_t, cos_r)/te_transmission(1.0, 1.0)
assert abs(t_ratio - cos_t*(1 + resist_index)/(cos_t + resist_index*cos_r)) < 1e-12
sin_r = g/resist_index
tm = {m: np.array([cos_r if m else 1.0, -m*sin_r]) for m in passed}
tm1, tm2 = tm[0] @ tm[1], tm[1] @ tm[-1]
assert abs(tm2 - np.cos(2*np.arcsin(sin_r))) < 1e-12

delta_parax = np.pi*wavelength/pitch**2
parax_decay = np.exp(-(delta_parax*z_dev)**2/2)
assert delta_parax < delta

print(f"wavelength {wavelength:.0f} nm, NA {NA}, reduction {reduction:.0f}")
print(f"pitch {pitch:.0f} nm, space width {space:.0f} nm")
print(f"mean defocus {z_mean:.0f} nm, focus deviation {z_dev:.0f} nm")
print(f"orders passed: {passed}")
print(f"sin theta {g:.4f}, cos theta {cos_t:.4f}, theta {np.degrees(np.arcsin(g)):.2f} deg")
print(f"k = {k:.6f} rad/nm, q = {q:.6f} rad/nm")
print(f"Delta = {delta:.6f} rad/nm")
print(f"mask coefficients: order 0 {mask_order(0):.4f}, order 1 {mask_order(1):.4f}")
print(f"radiometric factor of order 1: {radiometric(1):.4f}")
print(f"image-side amplitudes: a0 {amp[0]:.4f}, a1 {amp[1]:.4f}")
print(f"mean intensity {np.mean(mean_image(0.0)):.4f} (clear mask = 1)")
print(f"motionless in-focus harmonics: first {A1:.4f}, second {A2:.4f}")
print(f"Delta*s = {delta*z_dev:.4f} rad, Delta*z0 = {delta*z_mean:.4f} rad")
print(f"cos(Delta z0) = {np.cos(delta*z_mean):.4f}, vibration factor = {decay(z_dev):.4f}")
print(f"product of the two factors = {mean_factor:.4f}")
print("numerically averaged harmonics at mean defocus 40 nm:")
for dev in (0.0, 30.0, 60.0, 120.0):
    im = mean_image(dev, z_mean)
    print(f"  s {dev:5.0f} nm: first {harmonic(im, 1):.4f}, second {harmonic(im, 2):.4f},"
          f" vibration factor {decay(dev):.4f}")
print(f"edge intensity at pitch/4: still {edge_still:.4f}, vibrating {edge_vib:.4f}")
print(f"normalized log-slope: still {nils_still:.3f}, vibrating {nils_vib:.3f}")
print(f"harmonics equal at s = {cross:.1f} nm (zero mean defocus)")
print(f"paraxial Delta {delta_parax:.6f} rad/nm, its vibration factor {parax_decay:.4f}")
print(f"off-axis point, direction cosine {s_off}: second harmonic kept {off_ratio:.4f}")
print(f"disc source, fill {fill:.2f} of NA, direction-cosine radius {R:.3f}:")
print(f"  s 30 nm, z0 0: first kept {disc_keep1:.4f}, second kept {disc_keep2:.4f}")
print(f"  second-harmonic loss {1-disc_keep2:.5f}, estimate {disc_loss_est:.5f}")
print(f"  second kept with s 30 nm and z0 40 nm: {disc_keep2_def:.4f}")
print(f"  second kept with s 120 nm and z0 0: {disc_keep2_120:.4f}")
print(f"lateral deviation {x_dev:.0f} nm: first kept {lateral[0]:.4f}, second {lateral[1]:.4f}")
for s, value in sine_keep.items():
    print(f"sinusoidal motion, s {s:.0f} nm: factor {value:.4f}, Gaussian {decay(s):.4f}")
print(f"exposure {T_exp:.0f} ms, correlation time {tau} ms")
print(f"  spread of fundamental factor {spread:.4f}, simulated {sampled.std():.4f}")
print(f"  spread relative to its mean {100*spread/mean_factor:.2f} percent")
print(f"resist index {resist_index}, depth {resist_depth:.0f} nm")
print(f"  depth phase {depth_phase:.4f} rad = extra defocus {depth_phase/delta:.1f} nm")
print(f"  vibration factor at that depth {deep_keep:.4f}")
print(f"  TE transmission of order 1 relative to order 0: {t_ratio:.4f}")
print(f"  TM overlap in resist: first harmonic {tm1:.4f}, second {tm2:.4f}")
print("done: every assertion held")
```

It prints:

```
wavelength 193 nm, NA 0.85, reduction 4
pitch 260 nm, space width 130 nm
mean defocus 40 nm, focus deviation 30 nm
orders passed: [-1, 0, 1]
sin theta 0.7423, cos theta 0.6701, theta 47.93 deg
k = 0.032555 rad/nm, q = 0.024166 rad/nm
Delta = 0.010741 rad/nm
mask coefficients: order 0 0.5000, order 1 0.3183
radiometric factor of order 1: 1.2110
image-side amplitudes: a0 0.5000, a1 0.3855
mean intensity 0.5472 (clear mask = 1)
motionless in-focus harmonics: first 0.7709, second 0.2972
Delta*s = 0.3222 rad, Delta*z0 = 0.4297 rad
cos(Delta z0) = 0.9091, vibration factor = 0.9494
product of the two factors = 0.8631
numerically averaged harmonics at mean defocus 40 nm:
  s     0 nm: first 0.7009, second 0.2972, vibration factor 1.0000
  s    30 nm: first 0.6654, second 0.2972, vibration factor 0.9494
  s    60 nm: first 0.5694, second 0.2972, vibration factor 0.8125
  s   120 nm: first 0.3054, second 0.2972, vibration factor 0.4357
edge intensity at pitch/4: still 0.2500, vibrating 0.2500
normalized log-slope: still 8.807, vibrating 8.362
harmonics equal at s = 128.5 nm (zero mean defocus)
paraxial Delta 0.008969 rad/nm, its vibration factor 0.9644
off-axis point, direction cosine 0.08: second harmonic kept 0.9846
disc source, fill 0.10 of NA, direction-cosine radius 0.085:
  s 30 nm, z0 0: first kept 0.9477, second kept 0.9957
  second-harmonic loss 0.00430, estimate 0.00423
  second kept with s 30 nm and z0 40 nm: 0.9881
  second kept with s 120 nm and z0 0: 0.9354
lateral deviation 3 nm: first kept 0.9974, second 0.9895
sinusoidal motion, s 30 nm: factor 0.9488, Gaussian 0.9494
sinusoidal motion, s 120 nm: factor 0.3267, Gaussian 0.4357
exposure 16 ms, correlation time 0.5 ms
  spread of fundamental factor 0.0333, simulated 0.0333
  spread relative to its mean 3.86 percent
resist index 1.7, depth 100 nm
  depth phase 0.5555 rad = extra defocus 51.7 nm
  vibration factor at that depth 0.9494
  TE transmission of order 1 relative to order 0: 0.8226
  TM overlap in resist: first harmonic 0.8996, second 0.6187
done: every assertion held
```
